**Dark-current fit with a singular-value test of separability**

The program fits dark current to diffusion and generation terms with nonnegative amplitudes $J_d,J_g$ and activation energies $E_d,E_g$. It asserts that the two-column amplitude solver agrees with an independent nonnegative least-squares routine, and that the reduced gradient and full Jacobian agree with finite differences. For equal temperature powers and small $d=(E_d-E_g)/kT_0$, it asserts that the two smallest singular values follow the derived laws, proportional to $d$ and $d^3$. With 1% current error and amplitudes from a germanium-on-silicon example, a numerical test that varies only $E_g$, beyond what real traps allow, shows the standard error of $E_d-E_g$ growing from 6 meV at a separation of 0.39 eV to 106 meV at 0.05 eV. Repeated noisy fits show that chi-square stays normal when the energies are poorly separated. Refits of noise-free data with added effects show that trap-assisted tunnelling, for an assumed mass of $0.12\,m_e$ and equal enhancement of electron and hole emission, shifts $E_g$ by −13 meV and a temperature-dependent diffusivity shifts $E_d$ by −21 meV. All data are synthetic.

## Verification by program

```python
# RESULT UNDER TEST
# Dark current J(T) = Jd t^3 exp(-Ed z/kT0) + Jg t^1.5 exp(-Eg z/kT0),
# t = T/T0, z = T0/T - 1, is fitted with Jd, Jg >= 0 by eliminating the
# amplitudes. Singular values of the Jacobian in (ln Jd, ln Jg, Ed/kT0,
# Eg/kT0) expose poor separation. For equal powers of t and small
# d = (Ed-Eg)/kT0 the two smallest scale as d and d^3.
# Jd, Jg: diffusion and generation current densities at T0 (mA/cm2);
# Ed, Eg: their activation energies (eV); NOISE: relative current error.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import least_squares, nnls

K_EV = const.k / const.e
T0 = 300.0
KT0 = K_EV * T0
NOISE = 0.01
TEMPS = np.arange(240.0, 361.0, 10.0)
POWERS = (3.0, 1.5)
rng = np.random.default_rng(12)

# Rough device parameters, lengths in cm
n_i, diffusivity, doping = 2e13, 50.0, 1e17
layer, depletion, lifetime = 2e-5, 5e-5, 3e-8
gap, gap_slope = 0.66, -4e-4
Jd = 1e3 * const.e * n_i**2 * diffusivity / (doping * layer)
Jg = 1e3 * const.e * n_i * depletion / lifetime
AMPS = np.array([Jd, Jg])
Ed = gap - T0 * gap_slope
GOOD = np.array([Ed, Ed / 2])
trap_offset = 0.29
POOR = np.array([Ed, Ed / 2 + trap_offset])


def component(energy, power, temps):
    return (temps / T0)**power * np.exp(-energy * (T0 / temps - 1) / KT0)


def model(amps, energies, temps=TEMPS, powers=POWERS):
    return sum(a * component(e, p, temps)
               for a, e, p in zip(amps, energies, powers))


def columns(energies, current, temps=TEMPS, powers=POWERS):
    raw = [component(e, p, temps) for e, p in zip(energies, powers)]
    return np.column_stack(raw) / (NOISE * current)[:, None]


def nonnegative_pair(C, b):
    G, h = C.T @ C, C.T @ b
    det = G[0, 0] * G[1, 1] - G[0, 1]**2
    if det > 1e-14 * G[0, 0] * G[1, 1]:
        a = np.array([G[1, 1] * h[0] - G[0, 1] * h[1],
                      G[0, 0] * h[1] - G[0, 1] * h[0]]) / det
        if a.min() > 0:
            return a
    diag = np.diag(G)
    best = np.argmax(np.maximum(h, 0)**2 / diag)
    a = np.zeros(2)
    a[best] = max(h[best], 0) / diag[best]
    return a


def reduced(energies, current):
    """Residual, reduced Jacobian per eV, and eliminated amplitudes."""
    C = columns(energies, current)
    b = np.full(len(current), 1 / NOISE)
    a = nonnegative_pair(C, b)
    slope = -((T0 / TEMPS - 1) / KT0)[:, None] * C * a
    Q, _ = np.linalg.qr(C[:, a > 0])
    return C @ a - b, slope - Q @ (Q.T @ slope), a


SCAN = np.arange(0.10, 1.41, 0.02)
SCAN_D = component(SCAN[:, None], POWERS[0], TEMPS)
SCAN_G = component(SCAN[:, None], POWERS[1], TEMPS)


def fit(current):
    """Coarse scan of both energies, then bounded refinement."""
    weight = 1 / (NOISE * current)
    A, B = SCAN_D * weight, SCAN_G * weight
    aa, bb = (A**2).sum(1)[:, None], (B**2).sum(1)[None, :]
    ab = A @ B.T
    ha, hb = A.sum(1)[:, None] / NOISE, B.sum(1)[None, :] / NOISE
    ordered = SCAN[:, None] > SCAN[None, :] + 1e-9
    det = np.where(ordered, aa * bb - ab**2, 1.0)
    xa, xb = (bb * ha - ab * hb) / det, (aa * hb - ab * ha) / det
    gain = np.where((xa > 0) & (xb > 0), xa * ha + xb * hb,
                    np.maximum(ha**2 / aa, hb**2 / bb))
    gain = np.where(ordered, gain, -np.inf)
    i, j = np.unravel_index(np.argmax(gain), gain.shape)

    def residual(p):
        return reduced((p[0] + p[1], p[0]), current)[0]

    def jacobian(p):
        D = reduced((p[0] + p[1], p[0]), current)[1]
        return np.column_stack([D.sum(1), D[:, 0]])

    result = least_squares(residual, [SCAN[j], SCAN[i] - SCAN[j]],
                           jac=jacobian, bounds=([0.05, 0], [1.5, 1.4]),
                           ftol=1e-10, xtol=1e-10, gtol=1e-10,
                           max_nfev=60)
    energies = np.array([result.x.sum(), result.x[0]])
    r, _, a = reduced(energies, current)
    return a, energies, r @ r


def full_jacobian(amps, energies, current=None, temps=TEMPS,
                  powers=POWERS):
    if current is None:
        current = model(amps, energies, temps, powers)
    c = columns(energies, current, temps, powers) * amps
    return np.hstack([c, -(T0 / temps - 1)[:, None] * c])


def singular(J):
    return np.linalg.svd(J, compute_uv=False)


def standard_error(J, direction):
    _, s, Vt = np.linalg.svd(J, full_matrices=False)
    return np.linalg.norm(Vt @ np.asarray(direction, float) / s)


# --- Physics of the two components ---
def intrinsic_exponential(T):
    return np.exp(-(gap + gap_slope * (T - T0)) / (2 * K_EV * T))


def activation(function):
    h = 0.01
    ratio = np.log(function(T0 + h) / function(T0 - h))
    return ratio / (1 / (K_EV * (T0 - h)) - 1 / (K_EV * (T0 + h)))


assert abs(activation(lambda T: intrinsic_exponential(T)**2) - Ed) < 1e-5
shallow = activation(lambda T: intrinsic_exponential(T)
                     / np.cosh(trap_offset / (K_EV * T)))
assert abs(shallow - POOR[1]) < 1e-5
diffusion_length = np.sqrt(diffusivity * lifetime)
n_grid = 200
step = 1 / n_grid
M = (np.diag(np.full(n_grid - 1, -2 - (step * layer
                                      / diffusion_length)**2))
     + np.diag(np.ones(n_grid - 2), 1) + np.diag(np.ones(n_grid - 2), -1))
rhs = np.zeros(n_grid - 1)
rhs[0] = 1.0
excess = np.linalg.solve(M, rhs)
layer_slope = (3 + 4 * excess[0] - excess[1]) / (2 * step)
assert abs(layer_slope - 1) < 1e-3

# --- Nonnegative elimination against an independent solver ---
clamped_trials = 0
for _ in range(200):
    first = rng.random(13) + 0.1
    C = np.column_stack([first, first + 0.3 * rng.random(13)])
    b = rng.random(13)
    ours = nonnegative_pair(C, b)
    assert np.allclose(ours, nnls(C, b)[0], atol=1e-8)
    clamped_trials += ours.min() == 0
assert 0 < clamped_trials < 200

# --- One noisy data set, gradient and independent full fit ---
clean = model(AMPS, GOOD)
data = clean * (1 + NOISE * rng.standard_normal(len(TEMPS)))
probe = np.array([0.74, 0.41])
r, D, a = reduced(probe, data)
assert a.min() > 0
for m in range(2):
    h = np.eye(2)[m] * 1e-5
    up, down = reduced(probe + h, data)[0], reduced(probe - h, data)[0]
    numeric = (up @ up - down @ down) / 4e-5
    assert abs(numeric - D[:, m] @ r) < 1e-4 * (1 + abs(numeric))

fit_amps, fit_energies, fit_chi2 = fit(data)


def full_residual(p, current=data):
    return (model(np.exp(p[:2]), p[2:] * KT0) / current - 1) / NOISE


truth_parameters = np.r_[np.log(AMPS), GOOD / KT0]
check = least_squares(full_residual, truth_parameters, x_scale='jac',
                      ftol=1e-12, xtol=1e-12, gtol=1e-12)
assert abs(2 * check.cost - fit_chi2) < 1e-4
assert np.allclose(check.x[2:] * KT0, fit_energies, atol=5e-4)
recovered = fit(clean)
assert np.allclose(recovered[1], GOOD, atol=1e-4)
assert np.allclose(recovered[0], AMPS, rtol=1e-3)

J_fit = full_jacobian(fit_amps, fit_energies, data)
p_fit = np.r_[np.log(fit_amps), fit_energies / KT0]
for m in range(4):
    h = np.eye(4)[m] * 1e-5
    numeric = (full_residual(p_fit + h) - full_residual(p_fit - h)) / 2e-5
    assert np.allclose(numeric, J_fit[:, m], atol=1e-4)

# --- Small-separation laws and the bound at finite separation ---
EQUAL = (1.5, 1.5)
z = T0 / TEMPS - 1
phi = AMPS / AMPS.sum()
R = phi.prod() / np.linalg.norm(phi)


def perpendicular_norm(power):
    Q, _ = np.linalg.qr(np.vander(z, power))
    target = z**power
    return np.linalg.norm(target - Q @ (Q.T @ target))


def equal_power_values(d, temps=TEMPS):
    return singular(full_jacobian(AMPS, (Ed, Ed - d * KT0), None,
                                  temps, EQUAL))


small = 0.02
s_small, s_double = equal_power_values(small), equal_power_values(2 * small)
law3 = small * R * perpendicular_norm(2) / NOISE
law4 = small**3 * R * perpendicular_norm(3) / (12 * NOISE)
assert abs(s_small[2] / law3 - 1) < 0.02
assert abs(s_small[3] / law4 - 1) < 0.02
slope3 = np.log2(s_double[2] / s_small[2])
slope4 = np.log2(s_double[3] / s_small[3])
assert abs(slope3 - 1) < 0.03 and abs(slope4 - 3) < 0.03
range_ratio = s_small[3] / equal_power_values(small, T0 / (1 + z / 2))[3]
assert abs(range_ratio - 8) < 0.2


def trial_bound(d):
    u = d * z / 2
    shape = (2 * np.sinh(u) - 2 * u * np.cosh(u)) / (
        phi[0] * np.exp(-u) + phi[1] * np.exp(u))
    return (np.linalg.norm(shape) * R / NOISE / np.sqrt(1 + d * d / 4))


table = []
for separation in (0.39, 0.20, 0.10, 0.05):
    d = separation / KT0
    s_equal, bound = equal_power_values(d)[3], trial_bound(d)
    assert s_equal <= bound * (1 + 1e-9)
    J = full_jacobian(AMPS, (Ed, Ed - separation))
    table.append((separation, s_equal, bound, singular(J)[3],
                  1e3 * KT0 * standard_error(J, [0, 0, 1, 0]),
                  1e3 * KT0 * standard_error(J, [0, 0, 1, -1])))
assert table[2][3] < 0.5 * table[0][3]

# --- Repeated noisy fits ---
def ensemble(energies, count=200):
    truth, found, chi2, clamped = model(AMPS, energies), [], [], 0
    for _ in range(count):
        noisy = truth * (1 + NOISE * rng.standard_normal(len(TEMPS)))
        a, e, c = fit(noisy)
        chi2.append(c)
        if a.min() > 0:
            found.append(e)
        else:
            clamped += 1
    return np.array(found), np.mean(chi2), clamped


J_good, J_poor = full_jacobian(AMPS, GOOD), full_jacobian(AMPS, POOR)
predicted = 1e3 * KT0 * np.array([standard_error(J_good, [0, 0, 1, 0]),
                                  standard_error(J_good, [0, 0, 0, 1])])
good_fits, good_chi2, good_clamped = ensemble(GOOD)
poor_fits, poor_chi2, poor_clamped = ensemble(POOR)
observed = 1e3 * good_fits.std(axis=0, ddof=1)
assert np.all(np.abs(observed / predicted - 1) < 0.25)
low, middle, high = np.percentile(poor_fits[:, 0], [16, 50, 84])
assert 1e3 * (high - low) / 2 > 2 * predicted[0]
assert abs(good_chi2 - 9) < 1.2 and 7.8 < poor_chi2 < 10.5
free_error = 1e3 * KT0 * standard_error(J_poor, [0, 0, 0, 1])
fixed_error = 1e3 * KT0 * standard_error(J_poor[:, [0, 1, 3]], [0, 0, 1])

# --- Sizes of neglected effects ---
mass = 0.12 * const.m_e
field = (1.0 + 0.4) / (depletion * 1e-2)


def tunnel_exponent(energy):
    return (4 * np.sqrt(2 * mass) * energy**1.5
            / (3 * const.hbar * const.e * field))


barrier = 0.1 * const.e
width = barrier / (const.e * field)
direct = quad(lambda u: 2 * width * np.sqrt(2 * mass * barrier * (1 - u))
              / const.hbar, 0, 1)[0]
assert abs(direct / tunnel_exponent(barrier) - 1) < 1e-6


def tunnel_gain(T):
    return quad(lambda y: np.exp(y - tunnel_exponent(y * const.k * T)),
                0, gap / (2 * K_EV * T))[0]


gain = np.array([tunnel_gain(T) for T in TEMPS])
curvature = 3e-7
bend = np.exp(curvature * (TEMPS - T0)**2 / (2 * K_EV * TEMPS))
diff_part = Jd * component(GOOD[0], 3.0, TEMPS)
gen_part = Jg * component(GOOD[1], 1.5, TEMPS)
leakage = 1e-3
effects = {
    "trap tunnelling": diff_part + gen_part * (1 + gain),
    "D ~ T^-0.7": diff_part * (TEMPS / T0)**-0.7 + gen_part,
    "gap curvature": diff_part * bend + gen_part * np.sqrt(bend),
    "constant leakage": clean + leakage}

# --- Output ---
print(f"kT0 at {T0:.0f} K: {1e3*KT0:.3f} meV; current error {100*NOISE:.1f} %")
print(f"n_i {n_i:.1e} cm^-3; D {diffusivity:.0f} cm2/s; N {doping:.1e} cm^-3")
print(f"neutral layer {layer*1e7:.0f} nm; depletion {depletion*1e7:.0f} nm; "
      f"tau_g {lifetime*1e9:.0f} ns")
print(f"gap {gap:.2f} eV at T0; slope {1e3*gap_slope:.2f} meV/K")
print(f"true Jd {Jd:.4f}, Jg {Jg:.4f} mA/cm2; Ed {GOOD[0]:.3f}, "
      f"Eg {GOOD[1]:.3f} eV")
print("T (K) | true J | synthetic J (mA/cm2) | diffusion share (%)")
for T, exact, seen, part in zip(TEMPS, clean, data, diff_part):
    print(f"{T:.0f} | {exact:.5f} | {seen:.5f} | {100*part/exact:.2f}")
print(f"fit Jd {fit_amps[0]:.4f}, Jg {fit_amps[1]:.4f} mA/cm2")
print(f"fit Ed {fit_energies[0]:.4f}, Eg {fit_energies[1]:.4f} eV; "
      f"chi2 {fit_chi2:.2f} (13 points, 4 parameters)")
errors = [standard_error(J_fit, row) for row in np.eye(4)]
print(f"fit errors: Jd {100*errors[0]:.2f} %, Jg {100*errors[1]:.2f} %, "
      f"Ed {1e3*KT0*errors[2]:.2f} meV, Eg {1e3*KT0*errors[3]:.2f} meV")
print("fit singular values (dimensionless):",
      " ".join(f"{s:.4g}" for s in singular(J_fit)))
weak = np.linalg.svd(J_fit, full_matrices=False)[2][-1]
weak = weak * np.sign(weak[2])
print("weak vector (lnJd, lnJg, Ed/kT0, Eg/kT0):",
      " ".join(f"{v:.4f}" for v in weak))
print("Ed-Eg (eV) | s4 equal powers | bound | s4 model | "
      "error Ed (meV) | error Ed-Eg (meV)")
for row in table:
    print(f"{row[0]:.2f} | {row[1]:.4g} | {row[2]:.4g} | {row[3]:.4g} | "
          f"{row[4]:.1f} | {row[5]:.1f}")
print(f"d={small:.2f}: s3 {s_small[2]:.5e}, law {law3:.5e}; "
      f"s4 {s_small[3]:.5e}, law {law4:.5e}")
print(f"powers of d: s3 {slope3:.4f}, s4 {slope4:.4f}; "
      f"s4 loss for half range of z: {range_ratio:.3f}")
print(f"good case, 200 fits: Ed scatter {observed[0]:.2f} "
      f"(predicted {predicted[0]:.2f}) meV")
print(f"good case: Eg scatter {observed[1]:.2f} (predicted "
      f"{predicted[1]:.2f}) meV; mean chi2 {good_chi2:.2f}; "
      f"clamped {good_clamped}")
print(f"poor case: true Ed {POOR[0]:.3f}, Eg {POOR[1]:.3f} eV; 200 fits: "
      f"mean chi2 {poor_chi2:.2f}; clamped {poor_clamped}")
print(f"poor case: Ed percentiles 16/50/84: {low:.3f} / {middle:.3f} / "
      f"{high:.3f} eV")
print(f"poor case: Eg error {free_error:.2f} meV with Ed free, "
      f"{fixed_error:.2f} meV with Ed known")
print(f"field {field*1e-8:.4f} MV/cm; tunnelling mass {mass/const.m_e:.2f} m_e")
print(f"trap-tunnelling gain: {gain[0]:.3f} at 240 K, "
      f"{tunnel_gain(T0):.3f} at 300 K, {gain[-1]:.3f} at 360 K")
print(f"assumed gap curvature {curvature*1e6:.2f} ueV/K2; "
      f"leakage {leakage*1e3:.1f} uA/cm2")
print("effect | shift Ed, Eg (meV) | shift Jd, Jg (%) | chi2")
for name, current in effects.items():
    a, e, c = fit(current)
    de, da = 1e3 * (e - GOOD), 100 * (a / AMPS - 1)
    print(f"{name} | {de[0]:.2f}, {de[1]:.2f} | "
          f"{da[0]:.2f}, {da[1]:.2f} | {c:.3f}")
hot_ni = n_i * component(GOOD[1], 1.5, 360.0)
thermal = model(AMPS, GOOD, T0 + 0.1) / model(AMPS, GOOD, T0) - 1
print(f"band-to-band exponent {tunnel_exponent(gap*const.e):.0f}; "
      f"n_i at 360 K {hot_ni:.2e} cm^-3")
print(f"diffusion length {diffusion_length*1e4:.2f} um; thin-layer current "
      f"error {100*(layer_slope-1):.4f} %")
print(f"current change for +0.1 K at 300 K: {100*thermal:.3f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
kT0 at 300 K: 25.852 meV; current error 1.0 %
n_i 2.0e+13 cm^-3; D 50 cm2/s; N 1.0e+17 cm^-3
neutral layer 200 nm; depletion 500 nm; tau_g 30 ns
gap 0.66 eV at T0; slope -0.40 meV/K
true Jd 1.6022, Jg 5.3406 mA/cm2; Ed 0.780, Eg 0.390 eV
T (K) | true J | synthetic J (mA/cm2) | diffusion share (%)
240 | 0.08840 | 0.08849 | 0.49
250 | 0.20105 | 0.19836 | 1.10
260 | 0.43312 | 0.43471 | 2.32
270 | 0.89395 | 0.88322 | 4.57
280 | 1.79028 | 1.78058 | 8.43
290 | 3.52838 | 3.55162 | 14.49
300 | 6.94277 | 6.83465 | 23.08
310 | 13.80499 | 13.74606 | 33.89
320 | 27.92101 | 27.70623 | 45.90
330 | 57.40362 | 57.02322 | 57.70
340 | 119.17536 | 118.06039 | 68.10
350 | 247.51074 | 248.09060 | 76.54
360 | 509.58111 | 521.36693 | 82.97
fit Jd 1.4853, Jg 5.4008 mA/cm2
fit Ed 0.7941, Eg 0.3917 eV; chi2 6.49 (13 points, 4 parameters)
fit errors: Jd 5.05 %, Jg 1.56 %, Ed 7.91 meV, Eg 2.13 meV
fit singular values (dimensionless): 279.5 140.5 21.14 3.148
weak vector (lnJd, lnJg, Ed/kT0, Eg/kT0): -0.1570 0.0441 0.9626 0.2164
Ed-Eg (eV) | s4 equal powers | bound | s4 model | error Ed (meV) | error Ed-Eg (meV)
0.39 | 2.795 | 7.171 | 3.179 | 7.8 | 6.1
0.20 | 0.9695 | 2.581 | 1.291 | 19.0 | 14.6
0.10 | 0.2596 | 0.7368 | 0.4633 | 51.1 | 39.2
0.05 | 0.05469 | 0.162 | 0.1669 | 134.4 | 105.9
d=0.02: s3 2.37999e-02, law 2.38191e-02; s4 8.83159e-08, law 8.83408e-08
powers of d: s3 0.9989, s4 2.9994; s4 loss for half range of z: 7.999
good case, 200 fits: Ed scatter 8.29 (predicted 7.81) meV
good case: Eg scatter 2.36 (predicted 2.22) meV; mean chi2 9.37; clamped 0
poor case: true Ed 0.780, Eg 0.680 eV; 200 fits: mean chi2 8.93; clamped 0
poor case: Ed percentiles 16/50/84: 0.736 / 0.784 / 0.833 eV
poor case: Eg error 12.24 meV with Ed free, 2.37 meV with Ed known
field 0.0280 MV/cm; tunnelling mass 0.12 m_e
trap-tunnelling gain: 0.734 at 240 K, 0.536 at 300 K, 0.422 at 360 K
assumed gap curvature 0.30 ueV/K2; leakage 1.0 uA/cm2
effect | shift Ed, Eg (meV) | shift Jd, Jg (%) | chi2
trap tunnelling | -0.80, -12.65 | 0.66, 53.42 | 0.002
D ~ T^-0.7 | -21.25, -0.30 | 1.10, -0.30 | 0.005
gap curvature | 2.62, -1.49 | 0.35, -0.21 | 0.057
constant leakage | -2.60, -1.65 | 1.96, -0.68 | 0.112
band-to-band exponent 453; n_i at 360 K 3.25e+14 cm^-3
diffusion length 12.25 um; thin-layer current error 0.0089 %
current change for +0.1 K at 300 K: 0.683 %
ALL CHECKS PASSED
```
